\section{Response of a Tamm state on a model MgO(100) surface}

An ion in the outermost layer of a rock-salt crystal lacks the electrostatic potential of the planes that would lie above it in the bulk. For an electron on a surface anion this raises the site energy. The question is whether the shift binds a state to the surface, and how that state responds when one condition is changed: the coupling between anions, the ionic charge, the wavevector along the surface, the lattice spacing, or the sublattice.

\subsection*{From the crystal to a chain}

The model has one orbital per anion, of site energy $\varepsilon_a$, and a real Hamiltonian matrix element $t_1>0$ between nearest anions. All other matrix elements between anion orbitals are zero, the orbitals are orthonormal, and mixing with cation orbitals is left out. The axes $x$ and $y$ lie in the surface along the anion--cation bonds, of length $d$. An anion then has four nearest anions in its own layer, at $(\pm d,\pm d,0)$, and four in the next layer inward, at lateral offsets $(\pm d,0)$ and $(0,\pm d)$.

Bloch sums over each layer, with wavevector $(k_x,k_y)$ and phases taken at the true lateral positions, separate the problem into independent chains. Layer $n=1,2,\dots$ is site $n$ of a chain with site energy and coupling
\begin{equation}
\varepsilon=\varepsilon_a+4t_1\cos k_xd\,\cos k_yd,\qquad
t=2t_1(\cos k_xd+\cos k_yd).
\label{eq:chain}
\end{equation}
The surface shifts the energy of site 1 alone, by $\Delta$. With amplitudes $c_n$, the Schr\"odinger equation reads
\begin{equation}
(\varepsilon+\Delta)c_1+tc_2=Ec_1,\qquad
\varepsilon c_n+t(c_{n-1}+c_{n+1})=Ec_n\quad(n\ge2).
\label{eq:se}
\end{equation}

\subsection*{The bound state}

Waves inside the chain have energies $\varepsilon+2t\cos\theta$ with real $\theta$, so the band extends from $\varepsilon-2|t|$ to $\varepsilon+2|t|$. Take $t\neq0$. For $E$ outside this range, the second part of \eqref{eq:se} has solutions $\lambda^n$ and $\lambda^{-n}$ with real $\lambda$ and $|\lambda|<1$. A normalisable state keeps the decaying one, $c_n=c_1\lambda^{n-1}$, with
\begin{equation}
E=\varepsilon+t\left(\lambda+\frac1\lambda\right).
\end{equation}
The end equation gives $E=\varepsilon+\Delta+t\lambda$. Equating the two expressions leaves $\Delta=t/\lambda$, hence
\begin{equation}
\lambda=\frac{t}{\Delta},\qquad
E=\varepsilon+\Delta+\frac{t^2}{\Delta},\qquad |\Delta|>|t|.
\label{eq:tamm}
\end{equation}
If $|\Delta|\le|t|$, the condition $|\lambda|<1$ cannot be met and no state is bound outside the band. Normalisation uses the geometric series $\sum_n\lambda^{2(n-1)}=1/(1-\lambda^2)$, so the weight on the end site is
\begin{equation}
w=|c_1|^2=1-\frac{t^2}{\Delta^2}.
\label{eq:w}
\end{equation}

The distance of the state from the nearer band edge is
\begin{equation}
B=|\Delta|+\frac{t^2}{|\Delta|}-2|t|=\frac{(|\Delta|-|t|)^2}{|\Delta|}.
\label{eq:B}
\end{equation}
For positive $\Delta$ the state lies above the band, for negative $\Delta$ below it. With $x=|t/\Delta|$, differentiation gives the response to small changes:
\begin{equation}
dB=(1-x^2)\,d|\Delta|-2(1-x)\,d|t|.
\label{eq:response}
\end{equation}
The first coefficient is the end-site weight $w$: the state follows the end-site energy in proportion to its presence there. The second coefficient is negative because two motions compete. A larger $|t|$ moves the state away from the band centre at the rate $2x$, but moves the band edge away at the rate 2, which is larger when $x<1$.

\subsection*{The shift from the reduced Madelung potential}

Let the ions be rigid point charges $\pm Ze$ at their bulk positions, with $e>0$. A (100) plane is a square array of alternating charges. Its surface charge density contains the lateral wavevectors $(\pi/d)(m,l)$ with odd $m$ and $l$, each with coefficient $Ze/d^2$ when a positive ion is at the origin. Laplace's equation makes each component decay away from the plane. At height $z>0$ above the positive ion the potential is
\begin{equation}
\phi(z)=\frac{Ze}{4\pi\epsilon_0 d}\;8\sum_{m,l}\frac{e^{-\pi sz/d}}{s},\qquad s=\sqrt{m^2+l^2},
\end{equation}
where the sum runs over positive odd $m$ and $l$, and the factor 8 includes the four sign combinations.

A surface anion lacks the planes at distances $d,2d,3d,\dots$ on one side. The ion of the missing plane directly opposite it would be a cation in the first plane, an anion in the second, and so on in alternation. Summing this geometric series gives the missing part of the Madelung constant,
\begin{equation}
\delta\alpha=8\sum_{m,l}\frac{1}{s\,(e^{\pi s}+1)},
\label{eq:da}
\end{equation}
which is 0.0660. The missing potential is positive. Its absence raises the energy of an electron on the anion by
\begin{equation}
\Delta=\delta\alpha\,\frac{Ze^2}{4\pi\epsilon_0d}.
\label{eq:delta}
\end{equation}

For an anion in the second layer, the nearest missing plane is at $2d$. Each term of \eqref{eq:da} then acquires the factor $-e^{-\pi s}$. The resulting shift has the opposite sign and a magnitude of 1.17\% of $\Delta$. The chain sets this shift, and those of deeper layers, to zero.

\subsection*{Reference case and question}

The reference case has the assumed values $Z=$ 2, $d=$ 0.21~nm and $t_1=$ 0.15~eV. The lateral wavevector is zero, so $t=4t_1=$ 0.600~eV. Equation \eqref{eq:delta} gives $\Delta=$ 0.905~eV. Since $\Delta>t$, a state is bound. Its amplitude ratio per layer is $x=$ 0.663, its weight on the surface layer is $w=$ 0.561, and it lies $B=$ 0.103~eV above the band edge. These numbers belong to the model.

\textbf{Question.} Starting each time from the reference case, predict the sign and size of the change in $B$ when

(a) $t_1$ rises by 10\%;

(b) the charge number falls to 1.7, and then to 1.2;

(c) the wavevector changes from zero to $k_x=\pi/(2d)$, $k_y=0$;

(d) the crystal is compressed uniformly so that $d$ falls by 2\%, with $t_1\propto d^{-\nu}$ and an assumed exponent $\nu=$ 3;

(e) the cation sublattice replaces the anion sublattice.

In (a) to (c), parameters that are not named keep their reference values.

\subsection*{(a) Stronger coupling between anions}

\emph{Reasoning.} The term $t^2/\Delta$ in \eqref{eq:tamm} grows, so the state rises relative to the chain's site energy $\varepsilon$. This does not mean that it separates further from the band. The edge at $\varepsilon+2t$ rises faster, and \eqref{eq:response} predicts a smaller $B$. The amplitude ratio $t/\Delta$ grows, so the state also reaches deeper into the crystal. To first order, $B$ falls by $2(1-x)\,\delta t=$ 0.0405~eV, where $\delta t=$ 0.0600~eV.

\emph{Calculation.} Equation \eqref{eq:B} is quadratic in $t$, so the complete change is
\begin{equation}
\delta B=-2(1-x)\,\delta t+\frac{(\delta t)^2}{\Delta}.
\end{equation}
The distance falls by 0.0365~eV, to 0.0665~eV. Relative to $\varepsilon$, the state has risen by 0.0835~eV and the edge by 0.120~eV; the difference is the loss in $B$. The surface weight falls to 0.468.

\subsection*{(b) Smaller ionic charge}

\emph{Reasoning.} By \eqref{eq:delta}, the shift is proportional to $Z$. The band width stays fixed because $t$ does. The state therefore moves toward the band, initially at the rate $w$. For the first reduction of $Z$, the linear estimate is a fall in $B$ of 0.0761~eV. The actual fall must be smaller. The rate $1-t^2/\Delta^2$ itself decreases as $\Delta$ decreases, since the state spreads into layers whose energies are not shifted.

A large enough reduction removes the state. Setting $\Delta=t$ gives the critical charge number
\begin{equation}
Z_c=Z\,\frac{t}{\Delta},
\end{equation}
with reference values on the right, or $Z_c=$ 1.33. The first reduced charge lies above this threshold and the second below it.

\emph{Calculation.} At $Z=$ 1.7 the shift is 0.769~eV. The distance becomes $B=$ 0.0373~eV, a fall of 0.0656~eV. The surface weight is then 0.392. At $Z=$ 1.2 the shift is 0.543~eV, which is less than $t$, and no state exists outside the band. Inserting this shift into \eqref{eq:B} would still return a positive number, but it would correspond to $|\lambda|>1$, an amplitude that grows inward. The condition $|\Delta|>|t|$ has to be checked before the energy formula is used.

\subsection*{(c) A wavevector along the surface}

\emph{Reasoning.} At zero wavevector, the four paths from an anion to the next layer add in phase. At $k_xd=\pi/2$ and $k_y=0$, the two paths along $x$ have phase factors $i$ and $-i$ and cancel. The coupling is halved, whereas the electrostatic shift does not depend on the wavevector. The state should therefore lie further from the edge of its own chain's band and be more concentrated in the surface layer.

Its energy measured from the fixed level $\varepsilon_a$ moves the other way. By \eqref{eq:chain}, the chain's site energy falls by $4t_1$, and the term $t^2/\Delta$ shrinks as well. Both changes lower the state. The upper band edge falls from $\varepsilon_a+12t_1$ to $\varepsilon_a+4t_1$, which is a larger drop.

\emph{Calculation.} With $t=$ 0.300~eV the distance rises to $B=$ 0.405~eV, an increase of 0.302~eV. The surface weight rises to 0.890. Measured from $\varepsilon_a$, the state falls by 0.898~eV and the edge by 1.20~eV. Thus the state disperses downward while its distance from the edge at the same wavevector increases.

\subsection*{(d) Uniform compression}

\emph{Reasoning.} Compression strengthens both quantities in the competition. The shift grows as $1/d$ and favours binding; the coupling grows as $d^{-\nu}$ and opposes it. Because $B=\Delta(1-x)^2$ and $x\propto d^{1-\nu}$, the logarithmic response is
\begin{equation}
\frac{d\ln B}{d\ln d}=-1+\frac{2(\nu-1)x}{1-x}.
\label{eq:strain}
\end{equation}
The first term is the increase of the overall energy scale on compression. The second is the effect of a changed ratio $x$. The sign reverses at
\begin{equation}
\nu_c=1+\frac{1-x}{2x},
\end{equation}
which equals 1.25 in the reference case. The assumed exponent is larger, so compression should reduce $B$, even though it raises the shift that binds the state. Equation \eqref{eq:strain} gives 6.86, and hence a first-order fall of 13.7\%.

\emph{Calculation.} After compression, the shift is 0.924~eV and the coupling is 0.637~eV. The distance is $B=$ 0.0887~eV, a fall of 13.8\%. The surface weight decreases to 0.524. The increase in $\Delta$ taken alone would have raised the weight; the faster increase in $t$ reverses the result.

\subsection*{(e) The cation sublattice}

\emph{Reasoning.} Exchanging anions and cations reverses every charge, so the potential missing at a surface cation is negative. Its absence lowers the energy of an electron there by the same amount, and the shift becomes $-\Delta$. Take one orbital per cation and an assumed coupling $-t_1$ between nearest cations. The ratio of coupling to shift is then unchanged in both magnitude and sign. The state should have the same layer weights as before, but lie below its band instead of above it.

\emph{Calculation.} At zero lateral wavevector, with $\varepsilon_c$ the cation chain's site energy and $t=4t_1$ as before,
\begin{equation}
E_c=\varepsilon_c-\Delta-\frac{t^2}{\Delta}.
\end{equation}
This lies 0.103~eV below the lower edge $\varepsilon_c-2t$, so the size of $B$ does not change.

The two surface levels can now be placed in a common gap. An anion has twelve nearest anions, so no bulk anion energy exceeds $\varepsilon_a+12t_1$, and the chain at zero lateral wavevector reaches this value. By the same argument with the sign reversed, the bottom of the cation band also belongs to zero lateral wavevector. Let these two bulk edges be separated by the compiled MgO gap, $E_g=$ 7.83~eV (listed by Miglio, 2020). The occupied anion-derived level and the empty cation-derived level are then separated by
\begin{equation}
E_g-2B,
\end{equation}
or 7.62~eV in this one-electron model. The two shifts have opposite signs, yet both move a surface level into the gap.

\subsection*{Comparison of the changes}

The table collects the chain parameters and the results. Energies are in eV.

\begin{center}
\begin{tabular}{lccccc}
\hline
Case & $\Delta$ & $|t|$ & $|t/\Delta|$ & $B$ & $w$\\
\hline
Reference & 0.905 & 0.600 & 0.663 & 0.103 & 0.561\\
(a) stronger coupling & 0.905 & 0.660 & 0.729 & 0.0665 & 0.468\\
(b) $Z=$ 1.7 & 0.769 & 0.600 & 0.780 & 0.0373 & 0.392\\
(b) $Z=$ 1.2 & 0.543 & 0.600 & 1.10 & none & none\\
(c) $k_x=\pi/(2d)$ & 0.905 & 0.300 & 0.331 & 0.405 & 0.890\\
(d) compression & 0.924 & 0.637 & 0.690 & 0.0887 & 0.524\\
(e) cations & $-$0.905 & 0.600 & 0.663 & 0.103 & 0.561\\
\hline
\end{tabular}
\end{center}

The ratio $|t/\Delta|$ decides whether the state exists and fixes its distribution over the layers. The distance $B$ needs one energy scale in addition, because $B=|\Delta|(1-|t/\Delta|)^2$. A change that multiplies shift and coupling by the same factor therefore leaves the layer weights unchanged and multiplies $B$ by that factor.